# Gate-dependent mobility of thin-film transistors with an exponential trap tail: verification in Python

```python
# Result under test: in a thick film with an exponential trap tail (Tt > T),
#   mu_eff/mu0 = Qf/Q = (Nc/A)/(2l-1) * (Q/Q0)**(2(l-1)),  l = Tt/T,
#   A = Nt*(pi/l)/sin(pi/l),  Q0 = sqrt(2*eps*k*Tt*A).
# Q: electron charge per area, Qf: its mobile part, Nt: tail state density,
# Nc: effective density of mobile states, zeta: Fermi level minus band edge.
# Internal units: nm, V, eV; sheet densities N = Q/q in nm^-2.
# The reference side takes the tail occupation by quadrature and integrates
# Poisson's equation in space. The mobile states have constant density Nc/kT.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
kB = const.k / const.e
kT = kB * T
Nt, Nc = 0.2, 0.1                  # nm^-3
mu0 = 10.0                         # cm^2/(V s)
eps_semi, eps_ins, d_ins = 10.0, 3.9, 100.0
q_over_eps = const.e / const.epsilon_0 * 1e9 / eps_semi      # V nm
C_ins = eps_ins * const.epsilon_0 / (d_ins * 1e-9)           # F/m^2
sheet_per_volt = C_ins / const.e * 1e-18                     # nm^-2 / V
to_cm3 = 1e21


def tail_amplitude(Tt):
    a = np.pi * T / Tt
    return Nt * a / np.sin(a)


def trapped_density(Tt):
    """Fermi occupation of the tail by quadrature, as a function of zeta."""
    zeta = np.linspace(-1.3, 0.0, 521)
    u = np.linspace(-2.5, 0.0, 5001)
    g = Nt / (kB * Tt) * np.exp(u / (kB * Tt))
    n = simpson(g * expit((zeta[:, None] - u) / kT), x=u, axis=1)
    spline = CubicSpline(zeta, np.log(n))
    return lambda z: np.exp(spline(np.clip(z, -1.3, 0.0)))


def mobile_density(z):
    return Nc * np.log1p(np.exp(np.clip(z, -1.3, 0.0) / kT))


def accumulate(Tt, zeta_bulk, zeta_end):
    """Integrate Poisson's equation from neutral bulk towards the gate.
    Each point reached is the surface for one value of the gate charge."""
    trap = trapped_density(Tt)

    def total(z):
        return trap(z) + mobile_density(z)

    nb, fb = total(zeta_bulk), mobile_density(zeta_bulk)
    h = 1e-3
    slope = (total(zeta_bulk + h) - total(zeta_bulk - h)) / (2 * h)
    length = 1 / np.sqrt(q_over_eps * slope)
    start = 0.01 * kT

    def rhs(s, y):
        return [y[1], q_over_eps * (total(y[0]) - nb),
                mobile_density(y[0]) - fb]

    def reached(s, y):
        return y[0] - zeta_end
    reached.terminal = True
    y0 = [zeta_bulk + start, start / length, fb / kT * start * length]
    run = solve_ivp(rhs, (0, 1e15), y0, method="DOP853", rtol=1e-9,
                    atol=1e-60, events=reached, dense_output=True)
    assert run.status == 1
    return run


def at_sheet(run, N):
    """Position, zeta, field and mobile sheet density at sheet density N."""
    s = brentq(lambda x: run.sol(x)[1] / q_over_eps / N - 1, 0, run.t[-1],
               xtol=1e-11, rtol=1e-14)
    return (s, *run.sol(s))


def local_exponent(run, N):
    lo, hi = 0.99 * N, 1.01 * N
    return (np.log(at_sheet(run, hi)[3] / hi / (at_sheet(run, lo)[3] / lo))
            / np.log(hi / lo))


def law(Tt, N):
    l, A = Tt / T, tail_amplitude(Tt)
    N0 = np.sqrt(2 * kB * Tt * A / q_over_eps)
    return Nc / A / (2 * l - 1) * (N / N0) ** (2 * (l - 1))


def film(Tt, d, kd, trap):
    """Film of thickness d, zero field at its back; returns N, Nf, zeta_s."""
    n_back = 2 * kB * Tt * (kd / d) ** 2 / q_over_eps
    z_back = kB * Tt * np.log(n_back / tail_amplitude(Tt))

    def rhs(s, y):
        f = mobile_density(y[0])
        return [y[1], q_over_eps * (trap(y[0]) + f), f]
    run = solve_ivp(rhs, (0, d), [z_back, 0, 0], method="DOP853",
                    rtol=1e-10, atol=1e-24, first_step=1e-3)
    assert run.success
    z, F, Nf = run.y[:, -1]
    return F / q_over_eps, Nf, z


print(f"temperature T = {T:.0f} K, kT = {kT:.5f} eV")
print("deep-level tests: Tt (K), exponent numeric, 2(Tt/T-1), Qf/Q ratio")
for Tt_test in (420.0, 540.0, 750.0):
    run = accumulate(Tt_test, -1.2, -0.45)
    N = 0.98 * run.y[1, -1] / q_over_eps
    p = local_exponent(run, N)
    ratio = at_sheet(run, N)[3] / N / law(Tt_test, N)
    print(f"  {Tt_test:.0f}  {p:.4f}  {2*(Tt_test/T-1):.4f}"
          f"  numeric/law = {ratio:.4f}")
    assert abs(p - 2 * (Tt_test / T - 1)) < 0.02   # finite depth of zeta
    assert abs(ratio - 1) < 0.02

run = accumulate(200.0, -1.2, -0.45)
p_cold = local_exponent(run, 0.98 * run.y[1, -1] / q_over_eps)
print(f"deep level, Tt = 200 K < T: exponent numeric = {abs(p_cold):.4f}")
assert abs(p_cold) < 0.01

# Worked example
Tt = 540.0
l, kTt, A = Tt / T, kB * Tt, tail_amplitude(Tt)
trap = trapped_density(Tt)
z = -0.2
leading = A * np.exp(z / kTt)
edge = Nt / (l - 1) * np.exp(z / kT)
assert abs(trap(z) / (leading - edge) - 1) < 1e-4
assert edge / leading > 1e-3
print(f"example: Tt = {Tt:.0f} K, kTt = {kTt:.5f} eV, l = {l:.2f}")
print(f"Nt = {Nt*to_cm3:.2e} cm^-3, Nc = {Nc*to_cm3:.2e} cm^-3")
print(f"A = {A*to_cm3:.3e} cm^-3, mu0 = {mu0:.1f} cm^2/(V s)")
print(f"relative permittivities: film {eps_semi:.1f}, insulator {eps_ins:.1f}")
print(f"insulator {d_ins:.0f} nm, Ci = {C_ins*1e5:.2f} nF/cm^2")
print(f"Q0/q = {np.sqrt(2*kTt*A/q_over_eps)*1e14:.3e} cm^-2")
print(f"at zeta = {z:.1f} eV: edge term/leading term = {edge/leading:.4f}")
zeta_bulk = -0.7
print(f"bulk zeta = {zeta_bulk:.2f} eV")
run = accumulate(Tt, zeta_bulk, -0.05)
deviation = {}
for V in (2.0, 5.0, 10.0, 20.0):
    N = sheet_per_volt * V
    s, zs, F, Nf = at_sheet(run, N)
    full, simple = mu0 * Nf / N, mu0 * law(Tt, N)
    deviation[V] = full / simple - 1
    print(f"Vov = {V:.0f} V: Q/q = {N*1e14:.3e} cm^-2,"
          f" x0 = {2*kTt/F:.2f} nm")
    print(f"  law n_ts = {q_over_eps*N**2/(2*kTt)*to_cm3:.3e} cm^-3,"
          f" numeric {trap(zs)*to_cm3:.3e} cm^-3")
    print(f"  surface zeta = {zs:.4f} eV, phi_s = {zs-zeta_bulk:.4f} V,"
          f" n_fs = {mobile_density(zs)*to_cm3:.3e} cm^-3")
    print(f"  mu_eff law = {simple:.5f}, numeric = {full:.5f} cm^2/(V s),"
          f" deviation {100*deviation[V]:.2f} %")
    print(f"  mu_d law = {(2*l-1)*simple:.5f} cm^2/(V s),"
          f" local exponent = {local_exponent(run, N):.4f}")
assert abs(deviation[2.0]) < 0.05 and abs(deviation[5.0]) < 0.05
assert abs(deviation[20.0]) > abs(deviation[5.0])
print(f"law: doubling Vov multiplies mobility by {2**(2*(l-1)):.3f}")

# Charge profile and surface potential at 5 V
N = sheet_per_volt * 5.0
s, zs, F, Nf = at_sheet(run, N)
inner = run.sol(s - 2 * kTt / F)
all_within, mobile_within = 1 - inner[1] / F, 1 - inner[2] / Nf
print(f"5 V, within x0: total charge {all_within:.4f}, mobile"
      f" {mobile_within:.4f} (law {1-2**(1-2*l):.4f})")
assert abs(all_within - 0.5) < 0.01
assert abs(mobile_within - (1 - 2 ** (1 - 2 * l))) < 0.01
dphi = at_sheet(run, 1.01 * N)[1] - at_sheet(run, 0.99 * N)[1]
phi_slope = dphi / np.log(1.01 / 0.99)
print(f"5 V: d phi_s/d ln Q = {phi_slope:.5f} V, 2kTt/q = {2*kTt:.5f} V")
print(f"5 V: dVov/dVG = {1/(1+phi_slope/5.0):.4f}")
assert abs(phi_slope / (2 * kTt) - 1) < 0.02

# Film of fixed thickness: nearly uniform charge, then thin accumulation layer
d_film = 200.0
print(f"film thickness {d_film:.0f} nm")
for name, k1, k2, expected in (
        ("uniform", 0.0500, 0.0505, l - 1),
        ("accumulated", np.pi/2 - 0.0306, np.pi/2 - 0.0300, 2 * (l - 1))):
    N1, f1, z1 = film(Tt, d_film, k1, trap)
    N2, f2, z2 = film(Tt, d_film, k2, trap)
    p = np.log(f2 / N2 / (f1 / N1)) / np.log(N2 / N1)
    print(f"  {name}: kappa d = {k1:.4f}, Q/q = {N1*1e14:.3e} cm^-2,"
          f" exponent {p:.4f} (limit {expected:.4f})")
    assert abs(p - expected) < 0.04    # finite kappa d and band-edge term
zm = 0.5 * (z1 + z2)
surface_fraction = mobile_density(zm) / (trap(zm) + mobile_density(zm))
differential = (f2 - f1) / (N2 - N1)
print(f"  accumulated: dQf/dQ = {differential:.6f},"
      f" surface n_f/n = {surface_fraction:.6f}")
assert abs(differential / surface_fraction - 1) < 0.005
mean_ratio = (f1 + f2) / (N1 + N2)
print(f"  accumulated: mu_d/mu_eff = {differential/mean_ratio:.4f},"
      f" 2l-1 = {2*l-1:.4f}")
assert abs(differential / mean_ratio - (2 * l - 1)) < 0.05
print("tests ok")
```

Running it gives:

```
temperature T = 300 K, kT = 0.02585 eV
deep-level tests: Tt (K), exponent numeric, 2(Tt/T-1), Qf/Q ratio
  420  0.8034  0.8000  numeric/law = 1.0042
  540  1.6002  1.6000  numeric/law = 1.0002
  750  2.9994  3.0000  numeric/law = 1.0004
deep level, Tt = 200 K < T: exponent numeric = 0.0001
example: Tt = 540 K, kTt = 0.04653 eV, l = 1.80
Nt = 2.00e+20 cm^-3, Nc = 1.00e+20 cm^-3
A = 3.545e+20 cm^-3, mu0 = 10.0 cm^2/(V s)
relative permittivities: film 10.0, insulator 3.9
insulator 100 nm, Ci = 34.53 nF/cm^2
Q0/q = 1.350e+13 cm^-2
at zeta = -0.2 eV: edge term/leading term = 0.0227
bulk zeta = -0.70 eV
Vov = 2 V: Q/q = 4.311e+11 cm^-2, x0 = 11.93 nm
  law n_ts = 3.613e+17 cm^-3, numeric 3.615e+17 cm^-3
  surface zeta = -0.3204 eV, phi_s = 0.3796 V, n_fs = 4.147e+14 cm^-3
  mu_eff law = 0.00439, numeric = 0.00442 cm^2/(V s), deviation 0.88 %
  mu_d law = 0.01140 cm^2/(V s), local exponent = 1.5898
Vov = 5 V: Q/q = 1.078e+12 cm^-2, x0 = 4.77 nm
  law n_ts = 2.258e+18 cm^-3, numeric 2.240e+18 cm^-3
  surface zeta = -0.2351 eV, phi_s = 0.4649 V, n_fs = 1.125e+16 cm^-3
  mu_eff law = 0.01900, numeric = 0.01916 cm^2/(V s), deviation 0.81 %
  mu_d law = 0.04940 cm^2/(V s), local exponent = 1.6081
Vov = 10 V: Q/q = 2.155e+12 cm^-2, x0 = 2.39 nm
  law n_ts = 9.032e+18 cm^-3, numeric 8.802e+18 cm^-3
  surface zeta = -0.1702 eV, phi_s = 0.5298 V, n_fs = 1.383e+17 cm^-3
  mu_eff law = 0.05760, numeric = 0.05880 cm^2/(V s), deviation 2.08 %
  mu_d law = 0.14977 cm^2/(V s), local exponent = 1.6314
Vov = 20 V: Q/q = 4.311e+12 cm^-2, x0 = 1.19 nm
  law n_ts = 3.613e+19 cm^-3, numeric 3.321e+19 cm^-3
  surface zeta = -0.1044 eV, phi_s = 0.5956 V, n_fs = 1.747e+18 cm^-3
  mu_eff law = 0.17462, numeric = 0.18549 cm^2/(V s), deviation 6.23 %
  mu_d law = 0.45401 cm^2/(V s), local exponent = 1.6936
law: doubling Vov multiplies mobility by 3.031
5 V, within x0: total charge 0.4998, mobile 0.8350 (law 0.8351)
5 V: d phi_s/d ln Q = 0.09333 V, 2kTt/q = 0.09307 V
5 V: dVov/dVG = 0.9817
film thickness 200 nm
  uniform: kappa d = 0.0500, Q/q = 6.434e+07 cm^-2, exponent 0.8000 (limit 0.8000)
  accumulated: kappa d = 1.5402, Q/q = 1.284e+12 cm^-2, exponent 1.6084 (limit 1.6000)
  accumulated: dQf/dQ = 0.006750, surface n_f/n = 0.006749
  accumulated: mu_d/mu_eff = 2.6079, 2l-1 = 2.6000
tests ok
```
